Residual dipolar splitting of a spin-1/2 bonded to a quadrupolar nucleus: limits and scaling

Problem. A spin I = 1/2 is coupled to a spin S ≥ 1 in a powder under magic-angle spinning (MAS). Find the mean shift of the I line for each state of S, its limits and its crossovers. Evaluate them for a model of ²⁹Si–¹⁴N in Si₃N₄.

1. Conventions and premises

Energies are divided by h. The field B lies along the unit vector n and the bond, of length r, along the unit vector b. Write u = n·b and P = P₂(u) = (3u² − 1)/2. The Larmor frequency ν_I = γ_I B/2π is signed, and ν = ν_S = γ_S B/2π is taken positive. The Hamiltonian is

H = −ν_I n·I + H_S + J I·S + D′[I·S − 3(b·I)(b·S)],
H_S = −ν n·S + C_Q S·V·S/[2S(2S − 1)].

Here C_Q is the quadrupole coupling constant. The reduced field gradient V has principal values −(1 − η)/2, −(1 + η)/2 and 1 along X, Y and Z. In this frame the bond has polar angle β and azimuth α. The indirect coupling is axial about the bond, with isotropic part J and anisotropy ΔJ = J∥ − J⊥, so that

D′ = D − ΔJ/3, D = μ₀γ_Iγ_Sħ/(8π²r³).

The eigenstates of H_S, of energies E_m, are equally populated and follow the rotation adiabatically. Both |D′| and |J| are small against |ν_I|, against the spacings of the E_m, and against the differences between |ν_I| and those spacings. The I line then lies at ν_I + δ_m, with

δ_m = −(J + D′)⟨n·S⟩ + 3D′u⟨b·S⟩.

2. Dimensional analysis and the powder mean

The shift is linear in D′ and J. The expectation values are dimensionless, so they depend on C_Q and ν through x = C_Q/ν. Each shift is therefore D′ times a function of x and the geometry, plus J times another.

By the Hellmann–Feynman theorem, ⟨S⟩ is minus the gradient of E_m with respect to the vector νn. Hence

δ_m = [J + D′(1 − 3u²)] ∂E_m/∂ν − (3D′/ν) u(1 − u²) ∂E_m/∂u.   (1)

A crystallite has its centreband at the rotor average of δ_m. Rotation leaves a random powder random, so the mean centreband shift d_m is the average of δ_m over all n, written av[…]. Integration by parts in u gives

d_m = J ∂av[E_m]/∂ν − 2D′(∂/∂ν + 3/ν) av[P E_m].   (2)

An energy term of order k in C_Q varies as ν^(1−k), so the last operator multiplies it by (4 − k)/ν. Since H_S is traceless, the d_m sum to zero.

3. High field, |x| ≪ 1

To first order,

E_m = −mν + C_Q [3m² − S(S + 1)] n·V·n/[4S(2S − 1)].

Now av[P] = av[n·V·n] = 0 and av[P n·V·n] = G/10, where

G = 3cos²β − 1 + η sin²β cos 2α.

Equation (2) becomes

d_m = −mJ + (3C_Q D′/(20ν)) G [S(S + 1) − 3m²]/[S(2S − 1)].   (3)

For S = 1 define s = d₀ − (d₊₁ + d₋₁)/2 = 3d₀/2. With J = 0 the pattern is a 1:2 doublet, at 2s/3 (m = 0) and −s/3 (m = ±1). For coaxial tensors, β = 0 and G = 2, so

s = 9C_Q D′/(10ν).   (4)

Field. For ΔJ = 0, γ_S cancels and s ∝ γ_I C_Q/(r³B). The fractional splitting s/ν_I ∝ C_Q/(r³B²) contains neither gyromagnetic ratio. The indirect anisotropy cancels s at ΔJ = 3D.

Geometry. Rewriting G = 2 − (3 − η cos 2α) sin²β shows that a small tilt enters at order β². At β = 90°, G = −1 + η cos 2α. The splitting vanishes at sin²β = 2/(3 − η cos 2α).

Spin. The spin factor in (3) is −1 for m = ±S. For large S at fixed μ = m/S it is (1 − 3μ²)/2 + 3(1 − μ²)/(4S) + O(S⁻²).

Scalar coupling. For S = 1, d₀ − d±₁ = s ± J. If |J| ≪ |s|, the strong line of the doublet is split by 2|J|. If |J| ≫ |s|, the pattern is a triplet with spacings |J| + s and |J| − s. At the crossover |J| = |s| two means coincide.

4. Corrections for S = 1, η = β = 0

With ε = E/ν, the characteristic equation of H_S is

ε³ − (1 + 3x²/16)ε + x³/32 − xP/2 = 0.   (5)

Reversing x reverses the roots and mirrors the dipolar pattern, so take x > 0. Expansion gives

ε₀ = −xP/2 + x³(1 + 3P − 4P³)/32 + O(x⁵),
ε±₁ = ∓1 + xP/4 ∓ 3x²(1 − P²)/32 + O(x³).

Insert av[P²] = 1/5, av[P³] = 2/35 and av[P⁴] = 3/35 into (2). The scalar part of d±₁ becomes ∓J(1 − 3x²/40) through second order. From here on set J = 0. Then

d±₁ = D′[−3x/10 ∓ 3x²/140 + O(x³)],
s = (9/10)D′x [1 − 3x²/112 + O(x⁴)].   (6)

The strong line thus divides by 3|D′|x²/70, while s has no relative correction linear in x.

5. Low field, x ≫ 1, and the crossover

Keep the labels m = +1, 0, −1 for the lowest, middle and highest level. At zero field there is a singlet at −C_Q/2 and a doublet at C_Q/4. In second order the transverse field lowers the singlet by 2g, raises both doublet states by g and couples them by g, where g = 2ν²(1 − u²)/(3C_Q). Thus

E₊₁ ≈ −C_Q/2 − 2g,
E₀ ≈ C_Q/4 + g − √(ν²u² + g²),
E₋₁ ≈ C_Q/4 + g + √(ν²u² + g²).

The root exceeds ν|u| by about g²/(2ν|u|) for |u| ≫ 1/x, which adds a term of order νx⁻² ln x to its average. With av[P|u|] = 1/8 and av[P(1 − u²)] = −2/15, equation (2) gives, through order 1/x,

d₊₁ = −16D′/(9x), d₀ = D′[1 + 8/(9x)], d₋₁ = −D′[1 − 8/(9x)].   (7)

The pattern saturates as a 1:1:1 triplet at 0 and ±D′. Since d₀/D′ starts at zero and approaches 1 from above, it passes through a maximum.

At u = 0 the doublet gap is 4ν/(3x). At rotor frequency ν_r its eigenstates turn at a rate of order xν_r, so adiabatic following here requires ν_r ≪ ν/x².

The leading asymptotes of d₀/D′, namely 3x/5 and 1, meet at x = 5/3. Nearby, at x = 4/3, the two lower levels touch for u = ±1, a point excluded by the premises.

Between the limits, (2) is integrated numerically using the middle root of (5) and ∂E/∂ν = (2ε + xP)/(3ε² − 1 − 3x²/16). The values of d₀/D′ are:

x      numerical    from (6)    from (7)
1/2    0.298        0.298       –
1      0.586        0.584       –
2      0.965        1.071       1.444
5      1.067        –           1.178
20     1.034        –           1.044

For η = 0 and a tilted bond, the energies depend on the angle between n and Z. The addition theorem of spherical harmonics then multiplies every dipolar mean shift by P₂(cos β), at any x.

6. Spinning rate and line width (S = 1, η = β = 0, x ≪ 1)

Let Θ be the angle between bond and rotor axis and φ the rotor phase. At the magic angle u = (cos Θ + √2 sin Θ cos φ)/√3. The zeroth-order shift in (1) is

2mD′P = mD′(√2 sin 2Θ cos φ + sin²Θ cos 2φ).

At rest its powder mean square is 4m²D′²/5. For ν_r ≫ |D′| the sidebands take a fraction equal to the variance of the accumulated phase. For m = ±1 this is (D′/ν_r)²(sin²2Θ + sin⁴Θ/8), with powder mean (3/5)(D′/ν_r)². The crossover lies at ν_r of order |D′|.

The first-order term of (1) is (15/2)u²(1 − u²)d_m, whose rotor average is

d_m[1 + (2/3)P₄(cos Θ)].

Each doublet component is therefore a band from 5d_m/7 to 5d_m/3, with standard deviation 2|d_m|/9. This width is independent of ν_r and scales with the field as s does.

7. Numbers for the ²⁹Si–¹⁴N model

Take I = 1/2 and S = 1. The assumed parameters are γ_I/2π = −8.5 MHz/T, γ_S/2π = 3.1 MHz/T, r = 0.17 nm, C_Q = 2 MHz and η = J = ΔJ = 0. All results below are the model's. The dipolar constant is D = −355 Hz.

Two geometries are assumed: a coaxial pair, and a planar NSi₃ unit with Z along its threefold axis. The second has β = 90°, which multiplies s by −1/2. Equation (6) gives:

B (T)    x    s coaxial (Hz)    s/ν_I coaxial    s planar (Hz)
1    0.645    −204    2.40 × 10⁻⁵    102
5    0.129    −41.3    9.71 × 10⁻⁷    20.6
10    0.0645    −20.6    2.43 × 10⁻⁷    10.3
20    0.0323    −10.3    6.07 × 10⁻⁸    5.16

Because s/ν_I is positive for the coaxial pair, its weak line lies at the higher absolute frequency. The planar unit has the opposite order.

The x² correction in (6) reaches one per cent at 1.06 T, and the crossover x = 5/3 lies at 0.387 T. At ν_r = 5 kHz the sidebands take 0.30 % of the m = ±1 intensity. By (4), |s| falls to an assumed additional line width of 10 Hz at 20.6 T for the coaxial pair and at 10.3 T for the planar unit.